# Two holes on a Hubbard chain: comments on limits and scaling

**Premises.** Two holes of opposite spin are created on one site of a full band. Each hops with amplitude $-t$ ($t>0$) between neighbours at distance $a$, and a repulsion $U>0$ acts on every site. Energies $\omega$ are two-hole energies measured from twice the band centre. The local spectrum is $A(\omega)=-\frac1\pi\,\mathrm{Im}\,G(\omega+i0)$, with unit total weight. Core-hole potential, lifetime broadening and matrix-element variation are left out of the model.

**"Everything depends on $U/t$."** The energies in the model are $t$ and $U$, and $a$ enters through $Ka$. Hence $E/t$ is a function of $U/t$ and $Ka$, while the line's weight, and its width and centroid in units of $t$, do not contain $K$ and depend on $U/t$ alone.

**"Average over $K$."** Total momentum $K$ is conserved, and each $K$ contains one on-site pair state, on which $U$ acts. Dyson's equation then gives $G_K=G_0/(1-UG_0)$. A pair on one site is an equal-weight superposition of these states, so $G=\langle G_K\rangle_K$, the mean over the Brillouin zone.

**"The bound pair."** The free pair energies are $-B\cos q$, with $B=4t\cos(Ka/2)$ and $|Ka|\le\pi$. For $\omega>B$,

$$G_0=\int_{-\pi}^{\pi}\frac{dq}{2\pi}\,\frac{1}{\omega+B\cos q}=\frac{1}{\sqrt{\omega^2-B^2}},\qquad G_K=\frac{1}{\sqrt{\omega^2-B^2}-U}.$$

The pole and its residue are

$$E(K)=\sqrt{U^2+16t^2\cos^2(Ka/2)},\qquad Z(K)=\frac{U}{E(K)}.$$

**"Small and large $K$."** Expanding the square root, with $E_0=\sqrt{U^2+16t^2}$ and $\kappa=\pi-|Ka|$,

$$E\simeq E_0-\frac{2t^2(Ka)^2}{E_0}\quad(K\to0),\qquad E\simeq U+\frac{2t^2\kappa^2}{U}\quad(\kappa\to0).$$

The distance $E-B$ from the continuum of the same $K$ tends to $U^2/2B$ for $B\gg U$ and to $U-B$ for $B\ll U$. The crossover $B=U$ lies at $\cos(Ka/2)=U/4t$, which requires $U\le4t$.

**"The width is $8t^2/U$."** The full width is $D=E_0-U$, with limits

$$D\simeq4t-U\quad(U\ll t),\qquad D\simeq\frac{8t^2}{U}-\frac{32t^4}{U^3}\quad(U\gg t).$$

The leading terms $4t$ and $8t^2/U$ meet at $U=2t$, where $D$ is 2.47 $t$.

**"The line splits off."** The pair band starts at $U$, and the continuum of all $K$ together ends at $4t$. A gap $U-4t$ therefore opens at $U=4t$. Below that value, pair states overlap in energy with continua of other $K$, but momentum conservation keeps them bound.

**"How much weight?"** The line carries $W=\langle U/E\rangle_K$. With $\mathcal K(m)=\int_0^{\pi/2}d\theta/\sqrt{1-m\sin^2\theta}$,

$$W=\frac{2U}{\pi E_0}\,\mathcal K\!\left(\frac{16t^2}{E_0^2}\right).$$

Since $\mathcal K(m)\to\ln(4/\sqrt{1-m})$ as $m\to1$,

$$W\simeq\frac{U}{2\pi t}\ln\frac{16t}{U}\quad(U\ll t),\qquad W\simeq1-\frac{4t^2}{U^2}+\frac{36t^4}{U^4}\quad(U\gg t).$$

The second form uses $\langle B^2\rangle=8t^2$ and $\langle B^4\rangle=96t^4$. Half the weight is in the line at $U/t=$ 1.25.

**"The centroid."** Weighting each energy by its residue gives $\langle ZE\rangle_K=U$, so the line's centroid is $C=U/W$:

$$C\simeq\frac{2\pi t}{\ln(16t/U)}\quad(U\ll t),\qquad C\simeq U+\frac{4t^2}{U}-\frac{20t^4}{U^3}\quad(U\gg t).$$

**"The same as in the Cini model."** Now let $U$ act on the initial site alone. The pole $\omega_c>4t$ obeys $U\langle G_0\rangle_K=1$, or

$$\frac{2U}{\pi\omega_c}\,\mathcal K\!\left(\frac{16t^2}{\omega_c^2}\right)=1.$$

For $U\gg t$, inserting $\langle G_0\rangle_K=\omega^{-1}+4t^2\omega^{-3}+36t^4\omega^{-5}+\dots$ gives

$$\omega_c\simeq U+\frac{4t^2}{U}+\frac{4t^4}{U^3}.$$

The centroids thus agree through order $t^2/U$ and differ by $24t^4/U^3$ at the next order. The impurity line is a single pole without width; the periodic line is broadened by pair motion.

For $U\ll t$ the logarithm in $\mathcal K$ gives $\omega_c-4t\simeq32t\,e^{-4\pi t/U}$. At $U=t$ the pole equation puts this distance at 1.12 × 10⁻⁴ $t$.

**"From $U/t=1$ to $20$."** The entries follow from the full expressions for $D$, $W$, $C$ and $\omega_c$; the third column is the leading large-$U$ width.

| $U/t$ | $D/t$ | $8t/U$ | $W$ | $C/t$ | $\omega_c/t$ |
|---|---|---|---|---|---|
| 1 | 3.123 | 8.000 | 0.437 | 2.288 | 4.000 |
| 2 | 2.472 | 4.000 | 0.643 | 3.112 | 4.058 |
| 4 | 1.657 | 2.000 | 0.835 | 4.793 | 5.046 |
| 10 | 0.770 | 0.800 | 0.963 | 10.382 | 10.404 |
| 20 | 0.396 | 0.400 | 0.990 | 20.198 | 20.200 |